# Scale-by-scale Feshbach-Schur elimination for the ground energy of a spin-boson model: test program

```python
"""
Result under test: for a spin coupled to logarithmic photon shells,
    H = Delta |up><up| + sum_j w_j a_j^+ a_j + sigma_x sum_j g_j (a_j + a_j^+),
iterated Feshbach-Schur elimination (spin up first, then shell after shell from
high to low frequency) gives roots z_n that descend to the exact ground energy
of the finite model.
Symbols: Delta spin splitting (energy unit), alpha coupling in J(w) = alpha*w,
cutoff upper photon frequency, RHO ratio of shell edges, z spectral parameter,
M effective operator, W = -dM/dz, Omega = spin down and no photons,
mu_n lowest eigenvalue of H on the eliminated subspace,
kappa_n dimensionless amplitude for creating a photon pair in shell n.
"""
import itertools
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve
from scipy.sparse.linalg import eigsh

DELTA = 1.0
RHO = 0.5
N = 6
LEVELS = (5, 4, 4, 3, 3, 3)


def make_model(alpha, cutoff, levels=LEVELS):
    edges = cutoff * RHO ** np.arange(N + 1)
    hi, lo = edges[:-1], edges[1:]
    g = np.sqrt(alpha * (hi**2 - lo**2) / 2)
    w = (2 / 3) * (hi**3 - lo**3) / (hi**2 - lo**2)
    occ = np.array(list(itertools.product(*[range(m) for m in levels])))
    field = sp.csr_matrix((len(occ), len(occ)))
    for j, m in enumerate(levels):
        ladder = np.diag(np.sqrt(np.arange(1.0, m)), 1)
        left = sp.identity(int(np.prod(levels[:j])))
        right = sp.identity(int(np.prod(levels[j + 1:])))
        x = sp.csr_matrix(ladder + ladder.T)
        field = field + g[j] * sp.kron(sp.kron(left, x), right, format="csr")
    return SimpleNamespace(alpha=alpha, edges=edges, g=g, w=w, occ=occ,
                           field=sp.csr_matrix(field), hf=occ @ w)


def effective(model, z, n_shells):
    """Iterated map; Cholesky fails unless each eliminated block is positive."""
    even = model.occ.sum(axis=1) % 2 == 0
    coupling = model.field[even][:, ~even]
    res = 1 / (DELTA + model.hf[~even] - z)
    M = np.diag(model.hf[even] - z) - (
        coupling @ sp.diags(res) @ coupling.T).toarray()
    W = np.eye(even.sum()) + (
        coupling @ sp.diags(res**2) @ coupling.T).toarray()
    labels = model.occ[even]
    for shell in range(n_shells):
        p = np.flatnonzero(labels[:, shell] == 0)
        q = np.flatnonzero(labels[:, shell] > 0)
        C = M[np.ix_(q, p)]
        X = cho_solve(cho_factor(M[np.ix_(q, q)]), C)
        cross = X.T @ W[np.ix_(q, p)]
        M = M[np.ix_(p, p)] - C.T @ X
        W = (W[np.ix_(p, p)] - cross - cross.T
             + X.T @ W[np.ix_(q, q)] @ X)
        labels = labels[p]
    return M, W, labels


def follow_roots(model):
    """Newton root of the vacuum element at each scale, started from the last."""
    z, roots, counts = 0.0, [], []
    for n in range(N + 1):
        for count in range(1, 31):
            M, W, _ = effective(model, z, n)
            step = M[0, 0] / W[0, 0]
            assert step < 1e-13      # descent from above, up to rounding
            z += step
            if abs(step) < 1e-10:
                break
        else:
            raise AssertionError("Newton iteration did not converge")
        roots.append(z)
        counts.append(count)
    return np.array(roots), counts


def pair_couplings(model, energy):
    values = []
    for n in range(N):
        M, _, labels = effective(model, energy, n)
        target = np.zeros(N, dtype=int)
        target[n] = 2
        k = int(np.flatnonzero((labels == target).all(axis=1))[0])
        values.append(abs(M[k, 0]) / M[k, k])
    return np.array(values)


def full_matrix(model):
    size = len(model.occ)
    spin_up = sp.diags([0.0, DELTA])
    sigma_x = sp.csr_matrix([[0.0, 1.0], [1.0, 0.0]])
    H = (sp.kron(spin_up, sp.identity(size))
         + sp.kron(sp.identity(2), sp.diags(model.hf))
         + sp.kron(sigma_x, model.field))
    photon_sign = 1 - 2 * (model.occ.sum(axis=1) % 2)
    return sp.csr_matrix(H), np.concatenate([photon_sign, -photon_sign])


def lowest(H, k=1):
    start = np.random.default_rng(7).normal(size=H.shape[0])
    values, vectors = eigsh(H, k=k, which="SA", v0=start, ncv=60)
    order = np.argsort(values)
    return values[order], vectors[:, order]


def block(H, mask):
    return H[mask][:, mask]


# ---------- worked example: iteration ----------
model = make_model(alpha=0.2, cutoff=1.0)
for j in range(N):
    a, b = model.edges[j + 1], model.edges[j]
    weight = quad(lambda x: model.alpha * x, a, b)[0]
    moment = quad(lambda x: model.alpha * x * x, a, b)[0]
    assert abs(model.g[j]**2 - weight) < 1e-13
    assert abs(model.w[j] - moment / weight) < 1e-12
roots, counts = follow_roots(model)

# ---------- direct diagonalization of the full matrix ----------
H, parity = full_matrix(model)
full_values, full_vectors = lowest(H, 2)
E = full_values[0]
ground = full_vectors[:, 0]
assert abs(roots[-1] - E) < 1e-11
assert abs(parity @ ground**2 - 1) < 1e-9
sector = parity == 1
Hs = block(H, sector)
sector_values, sector_vectors = lowest(Hs, 4)
odd_lowest = lowest(block(H, ~sector))[0][0]
assert abs(sector_values[0] - E) < 1e-11 and odd_lowest > E + 1e-3

# sign structure of the sector ground state and its vacuum weight
occ_s = np.vstack([model.occ, model.occ])[sector]
down = np.repeat([True, False], len(model.occ))[sector]
psi = sector_vectors[:, 0] * np.sign(sector_vectors[0, 0])
assert np.min(psi * (1 - 2 * (occ_s.sum(axis=1) % 2))) > -1e-11
final_M, final_W, _ = effective(model, roots[-1], N)
vacuum_weight = 1 / final_W[0, 0]
assert abs(vacuum_weight - psi[0]**2) < 1e-9

# roots as eigenvalues of compressed H, and gaps of the eliminated blocks
mu = []
for n in range(N + 1):
    eliminated = ~(down & (occ_s[:, :n] == 0).all(axis=1))
    mu.append(lowest(block(Hs, eliminated))[0][0])
    with_vacuum = eliminated.copy()
    with_vacuum[0] = True
    assert abs(lowest(block(Hs, with_vacuum))[0][0] - roots[n]) < 1e-11
    start = 0.0 if n == 0 else roots[n - 1]
    assert E < mu[n] and start < mu[n]
mu = np.array(mu)
assert np.all(np.diff(roots) < 0)
assert mu[-1] < 0      # a direct start at z = 0 would be above this level

# composition: three shell steps against one elimination from the full sector
z_test = E - 0.1
keep = np.flatnonzero(down & (occ_s[:, :3] == 0).all(axis=1))
drop = np.setdiff1d(np.arange(len(down)), keep)
dense = Hs.toarray() - z_test * np.eye(len(down))
C = dense[np.ix_(drop, keep)]
one_shot = dense[np.ix_(keep, keep)] - C.T @ np.linalg.solve(
    dense[np.ix_(drop, drop)], C)
composition_error = np.max(np.abs(one_shot - effective(model, z_test, 3)[0]))
assert composition_error < 1e-11

# isospectrality at an excited level, and counting of levels between two levels
kernel = np.min(np.abs(np.linalg.eigvalsh(
    effective(model, sector_values[1], 3)[0])))
middle = (sector_values[1] + sector_values[2]) / 2
middle_spectrum = np.linalg.eigvalsh(effective(model, middle, 3)[0])
levels_below = int(np.sum(middle_spectrum < 0))
assert kernel < 1e-10 and np.min(np.abs(middle_spectrum)) > 1e-3
assert levels_below == np.sum(sector_values < middle)

# ---------- weak coupling: leading error of each root ----------
weak = make_model(alpha=0.002, cutoff=1.0)
weak_roots, _ = follow_roots(weak)
weak_error = weak_roots[:4] - weak_roots[-1]
pair_sum = np.zeros(4)
for n in range(4):
    for i in range(n, N):
        for j in range(i, N):
            amp = weak.g[i] * weak.g[j] * (
                1 / (DELTA + weak.w[i]) + 1 / (DELTA + weak.w[j]))
            if i == j:
                amp /= np.sqrt(2)
            pair_sum[n] += amp**2 / (weak.w[i] + weak.w[j])
# the neglected relative correction is of first order in alpha
assert np.max(np.abs(weak_error / pair_sum - 1)) < 0.02

# ---------- all shells far below the splitting: scaling laws ----------
slow = make_model(alpha=0.2, cutoff=0.02)
slow_roots, _ = follow_roots(slow)
slow_error = slow_roots[:3] - slow_roots[-1]
error_ratio = slow_error[1:] / slow_error[:-1]
slow_kappa = pair_couplings(slow, slow_roots[-1])
kappa_ratio = slow_kappa[1:] / slow_kappa[:-1]
# corrections: frequency over splitting, the missing shells at the bottom,
# and higher orders in alpha
assert np.max(np.abs(error_ratio / RHO**3 - 1)) < 0.05
assert np.max(np.abs(kappa_ratio / RHO - 1)) < 0.05

# ---------- occupation caps and shell discretization ----------
large_levels = (7, 6, 5, 4, 4, 4)
large_H, large_parity = full_matrix(make_model(0.2, 1.0, large_levels))
E_large = lowest(block(large_H, large_parity == 1))[0][0]
assert E_large <= E + 1e-12 and E - E_large < 1e-3
second_shells = -np.sum(model.g**2 / (DELTA + model.w))
second_continuum = -quad(lambda x: model.alpha * x / (DELTA + x), 0, 1.0)[0]

kappa = pair_couplings(model, roots[-1])
print("energies in units of the spin splitting Delta")
print(f"Delta = {DELTA}, cutoff = {model.edges[0]}, alpha = {model.alpha}")
print(f"rho = {RHO}, shells = {N}, levels per shell = {LEVELS}")
print(f"full dimension = {H.shape[0]}, sector dimension = {Hs.shape[0]}")
print("shell j, frequency w_j, coupling g_j:")
for j in range(N):
    print(f"  {j}  {model.w[j]:.6f}  {model.g[j]:.6f}")
print("n, kept states, Newton steps, z_n, z_n - E, mu_n - E:")
for n in range(N + 1):
    kept = int(np.sum(down & (occ_s[:, :n] == 0).all(axis=1)))
    diff = f"{roots[n] - E:.3e}" if n < N else "below 1e-11"
    print(f"  {n}  {kept}  {counts[n]}  {roots[n]:.10f}  {diff}"
          f"  {mu[n] - E:.6f}")
print("pair coupling kappa_n, n = 0..5 (dimensionless):")
print("  " + "  ".join(f"{x:.3e}" for x in kappa))
print(f"ground energy, iterated map      = {roots[-1]:.10f}")
print(f"ground energy, diagonalization   = {E:.10f}")
print(f"lowest energy, other parity      = {odd_lowest:.8f}")
print(f"first excited, same parity       = {sector_values[1]:.8f}")
print(f"second excited, same parity      = {sector_values[2]:.8f}")
print(f"mu_N (last eliminated block)     = {mu[-1]:.8f}")
print(f"vacuum weight from W             = {vacuum_weight:.8f}")
print(f"vacuum weight from eigenvector   = {psi[0]**2:.8f}")
print(f"test point between levels        = {middle:.8f}")
print(f"negative eigenvalues of M_3 there = {levels_below}")
print(f"larger levels per shell          = {large_levels}")
print(f"ground energy, larger levels     = {E_large:.8f}")
print(f"lowering by larger levels        = {E - E_large:.2e}")
print(f"second-order energy, shells      = {second_shells:.8f}")
print(f"second-order energy, continuum   = {second_continuum:.8f}")
print(f"weak run alpha = {weak.alpha}; n, z_n - E, pair sum:")
for n in range(4):
    print(f"  {n}  {weak_error[n]:.4e}  {pair_sum[n]:.4e}")
print(f"slow run cutoff = {slow.edges[0]}, alpha = {slow.alpha}")
print("  error ratios: " + "  ".join(f"{x:.4f}" for x in error_ratio)
      + f"  (rho^3 = {RHO**3})")
print("  kappa ratios: " + "  ".join(f"{x:.4f}" for x in kappa_ratio)
      + f"  (rho = {RHO})")
print("all tests passed")
```

Output:

```
energies in units of the spin splitting Delta
Delta = 1.0, cutoff = 1.0, alpha = 0.2
rho = 0.5, shells = 6, levels per shell = (5, 4, 4, 3, 3, 3)
full dimension = 4320, sector dimension = 2160
shell j, frequency w_j, coupling g_j:
  0  0.777778  0.273861
  1  0.388889  0.136931
  2  0.194444  0.068465
  3  0.097222  0.034233
  4  0.048611  0.017116
  5  0.024306  0.008558
n, kept states, Newton steps, z_n, z_n - E, mu_n - E:
  0  1080  4  -0.0588721309  6.834e-03  1.090012
  1  216  3  -0.0641656708  1.540e-03  0.610727
  2  54  3  -0.0654091278  2.970e-04  0.356893
  3  14  3  -0.0656578219  4.829e-05  0.203462
  4  5  3  -0.0656997382  6.373e-06  0.117455
  5  2  2  -0.0657056074  5.035e-07  0.071684
  6  1  2  -0.0657061109  below 1e-11  0.048451
pair coupling kappa_n, n = 0..5 (dimensionless):
  3.927e-02  2.756e-02  1.775e-02  1.044e-02  5.937e-03  3.227e-03
ground energy, iterated map      = -0.0657061109
ground energy, diagonalization   = -0.0657061109
lowest energy, other parity      = -0.04164738
first excited, same parity       = -0.01725393
second excited, same parity      = 0.00600456
mu_N (last eliminated block)     = -0.01725472
vacuum weight from W             = 0.94860753
vacuum weight from eigenvector   = 0.94860753
test point between levels        = -0.00562469
negative eigenvalues of M_3 there = 2
larger levels per shell          = (7, 6, 5, 4, 4, 4)
ground energy, larger levels     = -0.06570740
lowering by larger levels        = 1.29e-06
second-order energy, shells      = -0.06103085
second-order energy, continuum   = -0.06137056
weak run alpha = 0.002; n, z_n - E, pair sum:
  0  6.4622e-07  6.4593e-07
  1  1.1874e-07  1.1845e-07
  2  1.8624e-08  1.8542e-08
  3  2.5499e-09  2.5351e-09
slow run cutoff = 0.02, alpha = 0.2
  error ratios: 0.1271  0.1250  (rho^3 = 0.125)
  kappa ratios: 0.5055  0.5033  0.5018  0.5013  0.5008  (rho = 0.5)
all tests passed
```
